# The 1E–3T2 crossing and near-infrared emission of tetrahedral d2 ions: a program that tests the result

```python
"""Tetrahedral d2 ion: crossing of 1E and 3T2, and broad or sharp emission.

Result under test: with Delta = 10Dq, p = 8 + 2C/B, the vertical levels cross at
    Delta/B = (-1 + sqrt((2p+1)^2 - 48)) / 2.
B, C: Racah parameters; energies in cm^-1, counted from the 3A2 ground state.
S: Huang-Rhys factor of 3T2; hw: quantum of one effective mode; lam = S*hw.
B and C are held constant along this mode.
The reference side diagonalizes the two-electron Hamiltonian built from
angular quadrature; the formula side uses the closed expressions.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre

# ---------- angular quadrature and real d orbitals ----------
nodes, node_weights = np.polynomial.legendre.leggauss(8)
n_phi = 16
phi = 2 * np.pi * np.arange(n_phi) / n_phi
cos_t, ph = [a.ravel() for a in np.meshgrid(nodes, phi, indexing="ij")]
weights = np.repeat(node_weights, n_phi) * 2 * np.pi / n_phi
sin_t = np.sqrt(1 - cos_t**2)
X, Y, Z = sin_t * np.cos(ph), sin_t * np.sin(ph), cos_t
directions = np.array([X, Y, Z]).T
# order: theta (z2), epsilon (x2-y2), yz, zx, xy
orbitals = np.array([(3 * Z**2 - 1) / 2, np.sqrt(3) * (X**2 - Y**2) / 2,
                     np.sqrt(3) * Y * Z, np.sqrt(3) * Z * X,
                     np.sqrt(3) * X * Y]) * np.sqrt(5 / (4 * np.pi))
overlap = (orbitals * weights) @ orbitals.T
assert np.allclose(overlap, np.eye(5), atol=1e-12)

# ---------- ligand field of four negative charges ----------
ligands = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def ligand_matrix(rank):
    potential = eval_legendre(rank, directions @ ligands.T).sum(axis=1)
    return (orbitals * weights * potential) @ orbitals.T


assert np.allclose(ligand_matrix(2), 0, atol=1e-12)
rank4 = ligand_matrix(4)
split = rank4[4, 4] - rank4[0, 0]
assert split > 0
field = rank4 / split
assert np.allclose(field, np.diag([-0.6, -0.6, 0.4, 0.4, 0.4]), atol=1e-12)

# ---------- Coulomb interaction from its multipole expansion ----------
pair_density = np.einsum("ag,bg,g->abg", orbitals, orbitals, weights).reshape(25, -1)
cosines = directions @ directions.T
coulomb_rank = {}
for k in (0, 2, 4):
    integrals = pair_density @ eval_legendre(k, cosines) @ pair_density.T
    coulomb_rank[k] = integrals.reshape(5, 5, 5, 5).transpose(0, 2, 1, 3).reshape(25, 25)


def coulomb(B, C):
    """Racah A = 0; Slater integrals expressed through B and C."""
    return (1.4 * C * coulomb_rank[0] + (49 * B + 7 * C) * coulomb_rank[2]
            + 12.6 * C * coulomb_rank[4])


one = np.eye(5)
field_two = np.kron(field, one) + np.kron(one, field)
sym, anti = [], []
for i in range(5):
    for j in range(i, 5):
        ij, ji = np.kron(one[i], one[j]), np.kron(one[j], one[i])
        if i == j:
            sym.append(ij)
        else:
            sym.append((ij + ji) / np.sqrt(2))
            anti.append((ij - ji) / np.sqrt(2))
sym, anti = np.array(sym).T, np.array(anti).T


def spectrum(delta, B, C):
    """Spatial eigenvalues of singlets (15) and triplets (10)."""
    H = delta * field_two + coulomb(B, C)
    return np.linalg.eigvalsh(sym.T @ H @ sym), np.linalg.eigvalsh(anti.T @ H @ anti)


# free-ion terms
B0, C0 = 1.0, 4.3
singlets, triplets = spectrum(0, B0, C0)
expected_s = sorted([-3 * B0 + 2 * C0] * 5 + [4 * B0 + 2 * C0] * 9 + [14 * B0 + 7 * C0])
assert np.allclose(singlets, expected_s, atol=1e-10)
assert np.allclose(triplets, [-8 * B0] * 7 + [7 * B0] * 3, atol=1e-10)

# the two 1E configurations and the weight of e2 in the 1D term
square = [np.kron(one[i], one[i]) for i in range(5)]
e2_state = (square[0] - square[1]) / np.sqrt(2)
t2_state = (2 * square[4] - square[2] - square[3]) / np.sqrt(6)
V0 = coulomb(B0, C0)
assert abs(e2_state @ V0 @ e2_state - 2 * C0) < 1e-10
assert abs(t2_state @ V0 @ t2_state - (B0 + 2 * C0)) < 1e-10
assert abs((e2_state @ V0 @ t2_state)**2 - 12 * B0**2) < 1e-9
free_values, free_vectors = np.linalg.eigh(sym.T @ V0 @ sym)
in_D = np.abs(free_values - (-3 * B0 + 2 * C0)) < 1e-8
weight_D = np.sum((free_vectors[:, in_D].T @ (sym.T @ e2_state))**2)
assert abs(weight_D - 4 / 7) < 1e-10


# ---------- closed expressions ----------
def energy_1E(delta, B, C):
    u = 2 * delta + B
    return 8 * B + 2 * C + u / 2 - np.sqrt(u**2 + 48 * B**2) / 2


def slope_1E(delta, B):
    u = 2 * delta + B
    return 1 - u / np.sqrt(u**2 + 48 * B**2)


def vertical_crossing(c_over_b):
    p = 8 + 2 * c_over_b
    return (-1 + np.sqrt((2 * p + 1)**2 - 48)) / 2


def relaxed_crossing(B, C, lam):
    pB = 8 * B + 2 * C
    product = (pB + lam) * (pB + B + lam) - 12 * B**2
    return (-B + np.sqrt(B**2 + 4 * product)) / 2


def level_gap(delta, B, C, lam):
    return delta - lam - energy_1E(delta, B, C) + slope_1E(delta, B)**2 * lam


def exact_1E(delta, B, C):
    s, t = spectrum(delta, B, C)
    return s[0] - t[0]


def exact_3T2(delta, B, C):
    t = spectrum(delta, B, C)[1]
    return t[1] - t[0]


# levels, degeneracies and absence of lower intruders over a wide range
for c in (4.0, 4.5, 5.0):
    for x in np.linspace(2, 50, 25):
        s, t = spectrum(x, 1.0, c)
        assert abs(s[0] - t[0] - energy_1E(x, 1.0, c)) < 1e-9
        assert abs(s[1] - s[0]) < 1e-9 and s[2] - s[1] > 1e-3
        assert np.allclose(t[1:4] - t[0], x, atol=1e-9) and t[4] - t[3] > 1e-3
    root = brentq(lambda x: exact_1E(x, 1.0, c) - exact_3T2(x, 1.0, c), 5, 40)
    assert abs(root - vertical_crossing(c)) < 1e-8

# ---------- model inputs ----------
ions = {"Cr4+": (900.0, 550.0), "Mn5+": (1100.0, 500.0), "Fe6+": (1300.0, 380.0)}
ratio_CB, S, hw, rate_ratio, temperature = 4.5, 3.0, 250.0, 100.0, 300.0
lam = S * hw
kT = const.k * temperature / (const.h * const.c * 100)
s, t = spectrum(20.0, 1.0, ratio_CB)
deg_E = int(np.sum(np.abs(s - s[0]) < 1e-8))
deg_T = 3 * int(np.sum(np.abs(t - t[0] - 20.0) < 1e-8))
assert (deg_E, deg_T) == (2, 9)


# ---------- vibrational band shape from a displaced oscillator ----------
def emission_weights(huang_rhys, size=80):
    n = np.arange(size)
    lower = np.diag(np.sqrt(n[1:]), 1)
    values, vectors = np.linalg.eigh(np.diag(n) + np.sqrt(huang_rhys) * (lower + lower.T))
    return values[0], vectors[:, 0]**2


shift, fc = emission_weights(S)
quanta = np.arange(len(fc))
mean_quanta = fc @ quanta
variance = fc @ quanta**2 - mean_quanta**2
assert abs(shift + S) < 1e-8 and abs(fc[0] - np.exp(-S)) < 1e-8
assert abs(mean_quanta - S) < 1e-7 and abs(variance - S) < 1e-6


def relaxed_minimum(level, delta, B, C):
    """Minimum of the surface in the dimensionless coordinate q."""
    coupling = hw * np.sqrt(2 * S)
    surface = lambda q: hw * q**2 / 2 + level(delta + coupling * q, B, C)
    return minimize_scalar(surface, bounds=(-6, 6), method="bounded",
                           options={"xatol": 1e-7}).fun


def broad_share(gap):
    ratio = deg_T / deg_E * rate_ratio * np.exp(-gap / kT)
    return ratio / (1 + ratio)


print(f"C/B = {ratio_CB:.1f}; S = {S:.1f}; hw = {hw:.0f} cm^-1; lambda = {lam:.0f} cm^-1")
print(f"Radiative rate ratio r = {rate_ratio:.0f}; T = {temperature:.0f} K; kT = {kT:.1f} cm^-1")
for c in (4.0, 4.5, 5.0):
    xc = vertical_crossing(c)
    print(f"Vertical crossing, C/B = {c:.1f}: Delta/B = {xc:.3f}, Dq/B = {xc/10:.4f}")
print(f"Low-temperature limit: 3T2 zero-phonon fraction = {fc[0]:.4f}; rms width = {hw*np.sqrt(variance):.0f} cm^-1")
print(f"Gap for equal photon output = {kT*np.log(deg_T/deg_E*rate_ratio):.0f} cm^-1")

for name, (Dq, B) in ions.items():
    delta, C = 10 * Dq, ratio_CB * B
    E, slope = energy_1E(delta, B, C), slope_1E(delta, B)

    # slope: finite difference and number of t2 electrons in the eigenvector
    numeric_slope = (exact_1E(delta + 5, B, C) - exact_1E(delta - 5, B, C)) / 10
    assert abs(numeric_slope - slope) < 1e-6
    H = delta * field_two + coulomb(B, C)
    ground_singlet = sym @ np.linalg.eigh(sym.T @ H @ sym)[1][:, 0]
    t2_number = np.kron(np.diag([0, 0, 1, 1, 1]), one) + np.kron(one, np.diag([0, 0, 1, 1, 1]))
    assert abs(ground_singlet @ t2_number @ ground_singlet - slope) < 1e-9

    # relaxation energies from minimized surfaces; the 1E slope varies slightly
    # along q, hence the relative tolerance of five percent
    min_T = relaxed_minimum(exact_3T2, delta, B, C)
    min_E = relaxed_minimum(exact_1E, delta, B, C)
    assert abs(min_T - (delta - lam)) < 1e-5
    assert abs((E - min_E) / (slope**2 * lam) - 1) < 0.05
    gap = level_gap(delta, B, C, lam)
    assert abs(gap - (min_T - min_E)) < 0.1

    # relaxed crossing; the formula omits the 1E relaxation of under 1 cm^-1
    crossing = relaxed_crossing(B, C, lam)
    numeric_crossing = brentq(lambda d: relaxed_minimum(exact_3T2, d, B, C)
                              - relaxed_minimum(exact_1E, d, B, C),
                              crossing - 500, crossing + 500, xtol=1e-4)
    assert abs(crossing - numeric_crossing) < 1.0

    # photon share from an explicit sum over vibronic levels
    ladder = hw * np.arange(200)
    origin = min(min_T, min_E)
    photons_T = rate_ratio * deg_T * np.exp(-(min_T - origin + ladder) / kT).sum()
    photons_E = deg_E * np.exp(-(min_E - origin + ladder) / kT).sum()
    share = broad_share(gap)
    assert abs(share - photons_T / (photons_T + photons_E)) < 1e-3

    # sensitivity: extremes lie at corners of the parameter box
    box = lambda n: itertools.product(np.linspace(0.9, 1.1, n), np.linspace(0.9, 1.1, n),
                                      np.linspace(4, 5, n))
    gaps = lambda n: [level_gap(delta * a, B * b, B * b * c, lam) for a, b, c in box(n)]
    corners, interior = gaps(2), gaps(7)
    low, high = min(corners), max(corners)
    assert min(interior) >= low - 1e-8 and max(interior) <= high + 1e-8

    broad = share > 0.5
    emission = delta - 2 * lam if broad else E - slope**2 * lam
    print(f"{name}: rough inputs Dq = {Dq:.0f}, B = {B:.0f} cm^-1; Dq/B = {Dq/B:.3f}")
    print(f"  C = {C:.0f} cm^-1; vertical 1E = {E:.0f}, 3T2 = {delta:.0f} cm^-1")
    print(f"  1E slope s = {slope:.5f}; low-temperature 1E zero-phonon fraction = {np.exp(-slope**2*S):.5f}")
    print(f"  1E relaxation energy s^2*lambda = {slope**2*lam:.2f} cm^-1")
    print(f"  relaxed 3T2 = {delta-lam:.0f} cm^-1; gap G = {gap:.0f} cm^-1")
    print(f"  relaxed crossing: Delta = {crossing:.0f} cm^-1, Dq/B = {crossing/B/10:.3f}")
    print(f"  broad photon share = {100*share:.3g} percent")
    print(f"  verdict: {'broad 3T2 band' if broad else 'sharp 1E line'}"
          f" at {emission:.0f} cm^-1 = {1e7/emission:.0f} nm")
    print(f"  G over parameter box: {low:.0f} to {high:.0f} cm^-1")
    print(f"  broad share over box: {100*broad_share(high):.2g} to"
          f" {100*broad_share(low):.4g} percent")

print("all tests passed")
```

Output:

```
C/B = 4.5; S = 3.0; hw = 250 cm^-1; lambda = 750 cm^-1
Radiative rate ratio r = 100; T = 300 K; kT = 208.5 cm^-1
Vertical crossing, C/B = 4.0: Delta/B = 15.632, Dq/B = 1.5632
Vertical crossing, C/B = 4.5: Delta/B = 16.654, Dq/B = 1.6654
Vertical crossing, C/B = 5.0: Delta/B = 17.673, Dq/B = 1.7673
Low-temperature limit: 3T2 zero-phonon fraction = 0.0498; rms width = 433 cm^-1
Gap for equal photon output = 1274 cm^-1
Cr4+: rough inputs Dq = 900, B = 550 cm^-1; Dq/B = 1.636
  C = 2475 cm^-1; vertical 1E = 9156, 3T2 = 9000 cm^-1
  1E slope s = 0.02045; low-temperature 1E zero-phonon fraction = 0.99875
  1E relaxation energy s^2*lambda = 0.31 cm^-1
  relaxed 3T2 = 8250 cm^-1; gap G = -906 cm^-1
  relaxed crossing: Delta = 9924 cm^-1, Dq/B = 1.804
  broad photon share = 100 percent
  verdict: broad 3T2 band at 7500 cm^-1 = 1333 nm
  G over parameter box: -3282 to 1374 cm^-1
  broad share over box: 38 to 100 percent
Mn5+: rough inputs Dq = 1100, B = 500 cm^-1; Dq/B = 2.200
  C = 2250 cm^-1; vertical 1E = 8367, 3T2 = 11000 cm^-1
  1E slope s = 0.01165; low-temperature 1E zero-phonon fraction = 0.99959
  1E relaxation energy s^2*lambda = 0.10 cm^-1
  relaxed 3T2 = 10250 cm^-1; gap G = 1883 cm^-1
  relaxed crossing: Delta = 9091 cm^-1, Dq/B = 1.818
  broad photon share = 5.12 percent
  verdict: sharp 1E line at 8367 cm^-1 = 1195 nm
  G over parameter box: -573 to 4248 cm^-1
  broad share over box: 6.4e-05 to 99.99 percent
Fe6+: rough inputs Dq = 1300, B = 380 cm^-1; Dq/B = 3.421
  C = 1710 cm^-1; vertical 1E = 6394, 3T2 = 13000 cm^-1
  1E slope s = 0.00494; low-temperature 1E zero-phonon fraction = 0.99993
  1E relaxation energy s^2*lambda = 0.02 cm^-1
  relaxed 3T2 = 12250 cm^-1; gap G = 5856 cm^-1
  relaxed crossing: Delta = 7092 cm^-1, Dq/B = 1.866
  broad photon share = 2.86e-08 percent
  verdict: sharp 1E line at 6394 cm^-1 = 1564 nm
  G over parameter box: 3514 to 8126 cm^-1
  broad share over box: 5.3e-13 to 0.002161 percent
all tests passed
```
